# ANOVA estimators for a crossed gauge study

A crossed gauge study has $p$ parts, $o$ operators (or tools) and $n$ repeats, and every operator measures every part $n$ times. The $pon$ readings yield four variance components: part, operator, part-by-operator interaction and repeatability. The derivation finds the expected value of each mean square and then solves the resulting linear equations for the components.

## Premises

Let $y_{ijk}$ be repeat $k$ by operator $j$ on part $i$, with

$$y_{ijk}=\mu+P_i+O_j+G_{ij}+\varepsilon_{ijk},$$

$$i=1,\dots,p,\qquad j=1,\dots,o,\qquad k=1,\dots,n .$$

The premises are:

1. The study is balanced and complete, with $p,o,n\ge 2$.
2. The mean $\mu$ is a constant. All effects $P_i$, $O_j$, $G_{ij}$ and $\varepsilon_{ijk}$ are random with mean zero.
3. Their variances are finite and equal within each family: $\sigma_P^2$, $\sigma_O^2$, $\sigma_{PO}^2$ and $\sigma_E^2$, respectively.
4. Any two different effects are uncorrelated, whether they belong to the same family or to different ones.

No normal distribution is assumed. A bar with dots denotes an average over the dotted indexes. For example, $\bar y_{ij\cdot}$ is the mean of the $n$ repeats in one cell, and $\bar y_{i\cdot\cdot}$ is the mean of all readings on part $i$.

The four mean squares are defined by

$$MS_P=\frac{on}{p-1}\sum_i(\bar y_{i\cdot\cdot}-\bar y_{\cdot\cdot\cdot})^2,$$

$$MS_O=\frac{pn}{o-1}\sum_j(\bar y_{\cdot j\cdot}-\bar y_{\cdot\cdot\cdot})^2,$$

$$MS_{PO}=\frac{n}{(p-1)(o-1)}\sum_{i,j}(\bar y_{ij\cdot}-\bar y_{i\cdot\cdot}-\bar y_{\cdot j\cdot}+\bar y_{\cdot\cdot\cdot})^2,$$

$$MS_E=\frac{1}{po(n-1)}\sum_{i,j,k}(y_{ijk}-\bar y_{ij\cdot})^2 .$$

## Two lemmas

**Lemma 1.** Let $X_1,\dots,X_m$ be uncorrelated with common mean $a$ and common variance $v$. Then

$$E\sum_{r=1}^m(X_r-\bar X)^2=(m-1)v .$$

*Proof.* Expanding the square gives $\sum_r(X_r-\bar X)^2=\sum_r X_r^2-m\bar X^2$. Each $X_r$ has $E X_r^2=v+a^2$. Because the $X_r$ are uncorrelated, $\bar X$ has variance $v/m$, so $E\bar X^2=v/m+a^2$. Therefore the expectation is

$$m(v+a^2)-m\left(\frac{v}{m}+a^2\right)=(m-1)v .$$

**Lemma 2.** Let $Z_{ij}$ be $po$ uncorrelated variables with mean zero and common variance $w$. Define

$$R_{ij}=Z_{ij}-\bar Z_{i\cdot}-\bar Z_{\cdot j}+\bar Z_{\cdot\cdot}.$$

Then $E\sum_{i,j}R_{ij}^2=(p-1)(o-1)w$.

*Proof.* The deviation from a row mean splits into two terms:

$$Z_{ij}-\bar Z_{i\cdot}=R_{ij}+(\bar Z_{\cdot j}-\bar Z_{\cdot\cdot}).$$

Summing $R_{ij}$ over $i$ gives

$$\sum_iR_{ij}=p\bar Z_{\cdot j}-p\bar Z_{\cdot\cdot}-p\bar Z_{\cdot j}+p\bar Z_{\cdot\cdot}=0 .$$

The second term of the split does not depend on $i$, so the cross term vanishes when the squares are summed:

$$\sum_{i,j}(Z_{ij}-\bar Z_{i\cdot})^2=\sum_{i,j}R_{ij}^2+p\sum_j(\bar Z_{\cdot j}-\bar Z_{\cdot\cdot})^2 .$$

Lemma 1, applied to each of the $p$ rows, gives the left side the expectation $p(o-1)w$. The column means $\bar Z_{\cdot j}$ are uncorrelated with variance $w/p$, so Lemma 1 gives the last term the expectation $p(o-1)w/p=(o-1)w$. Subtraction leaves $(p-1)(o-1)w$.

## Expected mean squares

**Repeatability.** Within a cell, $\mu$, $P_i$, $O_j$ and $G_{ij}$ are the same for every repeat, so

$$y_{ijk}-\bar y_{ij\cdot}=\varepsilon_{ijk}-\bar\varepsilon_{ij\cdot}.$$

Lemma 1 gives $(n-1)\sigma_E^2$ for each cell. Adding the $po$ cells and dividing by $po(n-1)$ yields

$$E[MS_E]=\sigma_E^2 .$$

**Interaction.** Write the cell mean as

$$\bar y_{ij\cdot}=\mu+P_i+O_j+Z_{ij},\qquad Z_{ij}=G_{ij}+\bar\varepsilon_{ij\cdot}.$$

The $Z_{ij}$ are uncorrelated, have mean zero and have variance

$$w=\sigma_{PO}^2+\frac{\sigma_E^2}{n}.$$

In the combination $\bar y_{ij\cdot}-\bar y_{i\cdot\cdot}-\bar y_{\cdot j\cdot}+\bar y_{\cdot\cdot\cdot}$ the constant, the part effects and the operator effects cancel. What remains is $R_{ij}$ of Lemma 2. Hence

$$E[MS_{PO}]=nw=\sigma_E^2+n\sigma_{PO}^2 .$$

**Parts.** The mean of part $i$ is

$$\bar y_{i\cdot\cdot}=\mu+P_i+\bar O_\cdot+\bar Z_{i\cdot}.$$

The term $\mu+\bar O_\cdot$ is shared by all parts and drops out of the deviations. The remaining variables $P_i+\bar Z_{i\cdot}$ are uncorrelated between parts, with variance $\sigma_P^2+w/o$. Lemma 1 gives

$$E[MS_P]=on\left(\sigma_P^2+\frac{w}{o}\right)=\sigma_E^2+n\sigma_{PO}^2+on\,\sigma_P^2 .$$

**Operators.** Similarly, the mean of operator $j$ is $\mu+\bar P_\cdot+O_j+\bar Z_{\cdot j}$. The shared term $\mu+\bar P_\cdot$ drops out, and $O_j+\bar Z_{\cdot j}$ has variance $\sigma_O^2+w/p$. Thus

$$E[MS_O]=pn\left(\sigma_O^2+\frac{w}{p}\right)=\sigma_E^2+n\sigma_{PO}^2+pn\,\sigma_O^2 .$$

## Solving for the components

Subtracting the expected mean squares in pairs isolates one component at a time:

$$E[MS_{PO}]-E[MS_E]=n\sigma_{PO}^2,$$

$$E[MS_O]-E[MS_{PO}]=pn\,\sigma_O^2,$$

$$E[MS_P]-E[MS_{PO}]=on\,\sigma_P^2 .$$

Replacing each expected mean square by its observed value gives the ANOVA estimators:

$$\boxed{\begin{aligned}
\hat\sigma_E^2&=MS_E, &
\hat\sigma_{PO}^2&=\frac{MS_{PO}-MS_E}{n},\\
\hat\sigma_O^2&=\frac{MS_O-MS_{PO}}{pn}, &
\hat\sigma_P^2&=\frac{MS_P-MS_{PO}}{on}.
\end{aligned}}$$

Each estimator is a linear combination of mean squares. By linearity of expectation, each has its variance component as its expected value, so all four are unbiased under the stated premises.

The subtraction of $MS_{PO}$ in the operator estimator matters. If $MS_E$ were subtracted instead, the expected result would be

$$\frac{E[MS_O]-E[MS_E]}{pn}=\sigma_O^2+\frac{\sigma_{PO}^2}{p},$$

which charges part of the interaction to the operators.

## What truncation at zero changes

A difference of mean squares can be negative, although a variance cannot. Let $T$ be one of the three difference estimators, with $E[T]=\sigma^2$. Truncation replaces $T$ by $\max(T,0)$. Since

$$\max(T,0)=T+\max(-T,0),$$

the truncated estimator has expectation

$$E[\max(T,0)]=\sigma^2+E[\max(-T,0)]\ge\sigma^2 .$$

The inequality is strict whenever $T$ has a positive probability of being negative. Truncation then introduces an upward bias. The repeatability estimator is a sum of squares with a positive factor and needs no truncation.

## Total gauge variance

Define the gauge variance as the sum of the three components that do not belong to the parts:

$$\sigma_G^2=\sigma_O^2+\sigma_{PO}^2+\sigma_E^2 .$$

Adding the untruncated estimators and collecting the mean squares gives

$$\hat\sigma_G^2=\frac{MS_O}{pn}+\frac{p-1}{pn}MS_{PO}+\frac{n-1}{n}MS_E .$$

This sum is unbiased, again by linearity. Its coefficients are positive, so it cannot be negative even when one of its component estimates is. Truncating the components before adding them would give up the unbiasedness whenever a negative estimate has positive probability.

## Numerical illustration: ellipsometer thickness of thermal SiO₂

Consider a model study of thermal SiO₂ with a nominal thickness of 100 nm. Three operators each measure one marked site on four wafers, twice per wafer. Here the wafers are the parts, so $p=4$, $o=3$ and $n=2$. Wafers and operators are treated as random samples from their populations, and the oxide at each site is taken as unchanged during the study. The 24 readings below are made up for the exercise. Each cell lists its two repeats in nm.

| Wafer | Operator 1 | Operator 2 | Operator 3 |
|---|---|---|---|
| 1 | 99.41; 99.45 | 99.50; 99.46 | 99.33; 99.37 |
| 2 | 99.92; 99.88 | 100.03; 99.99 | 99.80; 99.84 |
| 3 | 100.28; 100.32 | 100.34; 100.36 | 100.27; 100.31 |
| 4 | 100.84; 100.80 | 100.87; 100.93 | 100.70; 100.74 |

**Step 1: averages.** The wafer means are 99.420, 99.910, 100.313 and 100.813 nm. The operator means are 100.112, 100.185 and 100.045 nm. The grand mean is 100.114 nm.

**Step 2: mean squares.** Inserting the unrounded averages into the definitions gives:

| Source | Degrees of freedom | Mean square (nm²) |
|---|---|---|
| Wafer | 3 | 2.10 |
| Operator | 2 | 0.0392 |
| Interaction | 6 | 0.00197 |
| Repeatability | 12 | 8.33 × 10⁻⁴ |

**Step 3: variance components.** The divisors are $n=2$, $pn=8$ and $on=6$. The square root of each estimate expresses it as a standard deviation in nm.

| Component | Estimator | Variance (nm²) | Square root (nm) |
|---|---|---|---|
| Repeatability | $MS_E$ | 8.33 × 10⁻⁴ | 0.0289 |
| Interaction | $(MS_{PO}-MS_E)/2$ | 5.69 × 10⁻⁴ | 0.0239 |
| Operator | $(MS_O-MS_{PO})/8$ | 0.00466 | 0.0682 |
| Wafer | $(MS_P-MS_{PO})/6$ | 0.350 | 0.592 |

All four estimates are positive, so truncation changes none of them.

**Step 4: gauge variance.** The operator, interaction and repeatability estimates add to 0.00606 nm², which corresponds to a gauge standard deviation of 0.0778 nm. The operator component supplies a fraction 0.768 of this gauge variance and is its largest contribution. In this model study, removing differences between operators would therefore reduce the estimated gauge variance more than removing either the interaction or the repeatability component.